# Resonant level between antiparallel half-metallic leads with a spin-mixing probe: test program

```python
# Result under test: a resonant level between antiparallel half-metallic leads
# transmits nothing; a floating spin-mixing probe of equal width per spin
# raises the effective transmission on resonance to one half.
# Symbols: G = lead width, Gp = probe width per spin, r = Gp/G,
# x = energy measured from the level, P = lead polarization,
# p = minority/majority width ratio, U = charging energy. Energies in meV.
# Scattering is computed by wave matching on semi-infinite lattice leads;
# the floating potentials are found by solving the current equations.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HOP = 1.0e6  # lead hopping in meV, large so that the widths are constant
# channel order: L up, L down, probe up, probe down, R up, R down
SPIN = np.array([0, 1, 0, 1, 0, 1])
L, R, PROBE = [0, 1], [4, 5], [2, 3]


def scatter(energy, widths, level=None):
    """Probabilities [out, in] from matching lattice waves to the level."""
    h = np.zeros((2, 2)) if level is None else np.array(level, float)
    k = np.arccos(-energy / (2 * HOP))
    v = np.sqrt(np.array(widths, float) * HOP / 2)
    a = np.zeros((8, 8), complex)
    b = np.zeros((8, 6), complex)
    a[6:, 6:] = energy * np.eye(2) - h
    for c in range(6):
        s = 6 + SPIN[c]
        a[c, c] = 1
        a[c, s] = v[c] / HOP
        b[c, c] = -1
        a[s, c] = -v[c] * np.exp(1j * k)
        b[s, c] = v[c] * np.exp(-1j * k)
    amp = np.linalg.solve(a, b)[:6]
    prob = abs(amp) ** 2
    assert np.allclose(prob.sum(axis=0), 1, atol=1e-8)
    return prob


def between(prob, one, two):
    return prob[np.ix_(one, two)].sum()


def effective(prob, floating):
    """Current from L to R per unit potential with zero-current probes."""
    terms = [L, R] + floating
    n = len(terms)
    g = np.array([[between(prob, terms[i], terms[j]) if i != j else 0.0
                   for j in range(n)] for i in range(n)])
    lap = np.diag(g.sum(axis=1)) - g
    mu = np.zeros(n)
    mu[0] = 1
    if n > 2:
        mu[2:] = np.linalg.solve(lap[2:, 2:], -lap[2:, 0])
    return lap[0] @ mu, mu


def ideal(gl, gp, gr):
    return [gl, 0, gp, gp, 0, gr]


# Rough typical inputs
G, temp, bias_mV = 5.0, 4.2, 1.0
pol, U, field, lifetime = 0.95, 5.0, 1.0, 1.0e-9
meV = 1e-3 * const.e

# Blocked without a probe, at several energies
for x in [-7.0, 0.0, 3.0]:
    assert abs(effective(scatter(x, ideal(G, 0, G)), [])[0]) < 1e-12
T_blocked = effective(scatter(0, ideal(G, 0, G)), [])[0]

# Equal-width mixing probe on resonance
res = scatter(0, ideal(G, G, G))
T_LP, T_RP = between(res, L, PROBE), between(res, R, PROBE)
T_half, mu = effective(res, [PROBE])
assert abs(T_LP - 1) < 1e-8 and abs(T_RP - 1) < 1e-8
assert abs(T_half - 0.5) < 1e-8 and abs(mu[2] - 0.5) < 1e-8
# Spin currents into the probe: up enters, an equal down current leaves
up_in = res[2, 0] * (mu[0] - mu[2])
down_in = res[3, 5] * (mu[1] - mu[2])
assert abs(up_in - 0.5) < 1e-8 and abs(up_in + down_in) < 1e-8
# A probe that conserves each spin separately does not lift the block
T_conserving = effective(res, [[2], [3]])[0]
assert abs(T_conserving) < 1e-10

# General widths and detuning; upper bound one half
rng = np.random.default_rng(4)
for _ in range(100):
    gl, gp, gr = rng.uniform(0.5, 12, 3)
    x = rng.uniform(-8, 8)
    value = effective(scatter(x, ideal(gl, gp, gr)), [PROBE])[0]
    a = gl * gp / (x**2 + ((gl + gp) / 2) ** 2)
    b = gr * gp / (x**2 + ((gr + gp) / 2) ** 2)
    assert abs(value - a * b / (a + b)) < 1e-5
    assert value <= 0.5 + 1e-8


def on_resonance(r):
    return effective(scatter(0, ideal(G, r * G, G)), [PROBE])[0]


ratios = [0.1, 0.5, 1.0, 2.0, 10.0]
scan = [on_resonance(r) for r in ratios]
assert np.allclose(scan, [2 * r / (1 + r) ** 2 for r in ratios], atol=1e-8)
assert abs(on_resonance(0.5) - 4 / 9) < 1e-8
T_detuned = effective(scatter(G, ideal(G, G, G)), [PROBE])[0]
assert abs(T_detuned - 0.25) < 1e-5

# Coherent spin flip without a probe can exceed one half
for w in [0.3 * G, 0.5 * G, 1.2 * G]:
    T_coh = effective(scatter(0, ideal(G, 0, G), [[0, w], [w, 0]]), [])[0]
    assert abs(T_coh - G**2 * w**2 / (w**2 + G**2 / 4) ** 2) < 1e-8
w_best = G / 2
T_coherent = effective(scatter(0, ideal(G, 0, G),
                               [[0, w_best], [w_best, 0]]), [])[0]
assert abs(T_coherent - 1) < 1e-8


# Thermal smearing: both links have the same thermal average
def thermal(kelvin):
    kt = const.k * kelvin / meV

    def integrand(y):
        prob = scatter(y * kt, ideal(G, G, G))
        return between(prob, L, PROBE) / (4 * np.cosh(y / 2) ** 2)
    return quad(integrand, -40, 40, points=[0], limit=200)[0] / 2


kT = const.k * temp / meV
T_cold, T_room = thermal(temp), thermal(300)
sommerfeld = 0.5 * (1 - np.pi**2 / 3 * (kT / G) ** 2)
# the next term of the expansion is (7 pi^4/15)(kT/G)^4, halved here
assert abs(T_cold - sommerfeld) < 25 * (kT / G) ** 4

# Finite bias at zero temperature, with the probe potential solved for
nodes, weights = np.polynomial.legendre.leggauss(16)


def window(lo, hi, lead):
    xs = (hi + lo) / 2 + (hi - lo) / 2 * nodes
    vals = [between(scatter(e, ideal(G, G, G)), lead, PROBE) for e in xs]
    return (hi - lo) / 2 * np.dot(weights, vals)


def bias_current(v):
    mu_p = brentq(lambda m: window(m, v / 2, L) - window(-v / 2, m, R),
                  -0.49 * v, 0.47 * v)
    return window(mu_p, v / 2, L), mu_p


for v in [bias_mV, 8.0]:
    flow, mu_p = bias_current(v)
    assert abs(flow - G * np.arctan(v / (2 * G))) < 1e-4
    assert abs(mu_p) < 1e-4
flow, mu_p = bias_current(bias_mV)
quantum = const.e**2 / const.h
I_bias = quantum * flow * 1e-3
I_linear = quantum * T_half * bias_mV * 1e-3

# Imperfect polarization
for q in [0.6, 0.8, pol]:
    p = (1 - q) / (1 + q)
    leak = effective(scatter(0, [G, p * G, 0, 0, p * G, G]), [])[0]
    mixed = effective(scatter(0, [G, p * G, G, G, p * G, G]), [PROBE])[0]
    assert abs(leak - 2 * (1 - q**2)) < 1e-8
    assert abs(mixed - (2 + 10 * p) / (2 + p) ** 2) < 1e-8


# Charging in mean field; total width per spin is 2G, so half-width is G
def filling(e0):
    return 0.5 - np.arctan(e0 / G) / np.pi


for e0 in [-4.0, 2.0]:
    direct = quad(lambda e: G / np.pi / ((e - e0) ** 2 + G**2),
                  -np.inf, 0)[0]
    assert abs(direct - filling(e0)) < 1e-7
shift = brentq(lambda e: e - U * filling(e), 0, U)
T_shift = effective(scatter(0, ideal(G, G, G), shift * np.eye(2)),
                    [PROBE])[0]


def moment(u):
    """Mean-field moment with the gate set to half filling."""
    up, down = 0.8, 0.2
    for _ in range(3000):
        up, down = filling(u * (down - 0.5)), filling(u * (up - 0.5))
    return abs(up - down)


assert moment(U) < 1e-8 and moment(0.9 * np.pi * G) < 1e-8
assert moment(1.1 * np.pi * G) > 0.05

# Zeeman splitting (g = 2) and natural spin relaxation
zeeman = const.physical_constants['Bohr magneton'][0] * field / meV
T_zeeman = effective(scatter(0, ideal(G, G, G),
                             np.diag([zeeman, -zeeman])), [PROBE])[0]
G_relax = const.hbar / lifetime / meV
T_relax = on_resonance(G_relax / G)
assert abs(T_relax / (2 * G_relax / G) - 1) < 1e-3

print(f"Lead width G = {G:.1f} meV")
print(f"Probe width per spin = {G:.1f} meV")
print(f"Transmission without probe = {abs(T_blocked):.4f}")
print(f"Lead-to-probe transmission, left = {T_LP:.4f}")
print(f"Lead-to-probe transmission, right = {T_RP:.4f}")
print(f"Probe potential, fraction of bias above right = {mu[2]:.4f}")
print(f"Effective transmission with mixing probe = {T_half:.4f}")
print(f"Spin-up current into probe, units of (e/h) bias = {up_in:.4f}")
print(f"Spin-down current into probe, same units = {down_in:.4f}")
print(f"With spin-conserving probe = {abs(T_conserving):.4f}")
for r, value in zip(ratios, scan):
    print(f"Effective transmission at Gp/G = {r:.1f}: {value:.4f}")
print(f"Effective transmission at detuning G = {T_detuned:.4f}")
print(f"Coherent spin flip w = {w_best:.2f} meV, transmission = "
      f"{T_coherent:.4f}")
print(f"Resistance with probe = {1 / (quantum * T_half) / 1e3:.3f} kOhm")
print(f"Bias = {bias_mV:.1f} mV")
print(f"Linear-response current = {I_linear * 1e9:.3f} nA")
print(f"Current at this bias, zero temperature = {I_bias * 1e9:.3f} nA")
print(f"Temperature = {temp:.1f} K, kT = {kT:.4f} meV")
print(f"Thermal effective transmission at {temp:.1f} K = {T_cold:.4f}")
print(f"Low-temperature expansion at {temp:.1f} K = {sommerfeld:.4f}")
print(f"Thermal effective transmission at 300 K = {T_room:.4f}")
print(f"Lead polarization P = {pol:.2f}")
print(f"Minority/majority width ratio p = {p:.4f}")
print(f"Imperfect leads, transmission without probe = {leak:.4f}")
print(f"Imperfect leads, effective transmission with probe = {mixed:.4f}")
print(f"Charging energy U = {U:.1f} meV")
print(f"U/(pi G) = {U / (np.pi * G):.4f}")
print(f"Mean-field level shift, gate not retuned = {shift:.3f} meV")
print(f"Effective transmission with that shift = {T_shift:.4f}")
print(f"Zeeman shift of each spin at {field:.1f} T = {zeeman:.4f} meV")
print(f"Effective transmission with Zeeman shift = {T_zeeman:.5f}")
print(f"Spin lifetime = {lifetime * 1e9:.1f} ns")
print(f"Width from natural spin relaxation = {G_relax:.3e} meV")
print(f"Effective transmission from relaxation alone = {T_relax:.3e}")
print(f"Lifetime matching width G = {const.hbar / (G * meV) * 1e12:.4f} ps")
print("success")
```

It prints:

```
Lead width G = 5.0 meV
Probe width per spin = 5.0 meV
Transmission without probe = 0.0000
Lead-to-probe transmission, left = 1.0000
Lead-to-probe transmission, right = 1.0000
Probe potential, fraction of bias above right = 0.5000
Effective transmission with mixing probe = 0.5000
Spin-up current into probe, units of (e/h) bias = 0.5000
Spin-down current into probe, same units = -0.5000
With spin-conserving probe = 0.0000
Effective transmission at Gp/G = 0.1: 0.1653
Effective transmission at Gp/G = 0.5: 0.4444
Effective transmission at Gp/G = 1.0: 0.5000
Effective transmission at Gp/G = 2.0: 0.4444
Effective transmission at Gp/G = 10.0: 0.1653
Effective transmission at detuning G = 0.2500
Coherent spin flip w = 2.50 meV, transmission = 1.0000
Resistance with probe = 51.626 kOhm
Bias = 1.0 mV
Linear-response current = 19.370 nA
Current at this bias, zero temperature = 19.306 nA
Temperature = 4.2 K, kT = 0.3619 meV
Thermal effective transmission at 4.2 K = 0.4919
Low-temperature expansion at 4.2 K = 0.4914
Thermal effective transmission at 300 K = 0.0686
Lead polarization P = 0.95
Minority/majority width ratio p = 0.0256
Imperfect leads, transmission without probe = 0.1950
Imperfect leads, effective transmission with probe = 0.5499
Charging energy U = 5.0 meV
U/(pi G) = 0.3183
Mean-field level shift, gate not retuned = 1.917 meV
Effective transmission with that shift = 0.4359
Zeeman shift of each spin at 1.0 T = 0.0579 meV
Effective transmission with Zeeman shift = 0.49993
Spin lifetime = 1.0 ns
Width from natural spin relaxation = 6.582e-04 meV
Effective transmission from relaxation alone = 2.632e-04
Lifetime matching width G = 0.1316 ps
success
```
